# Does an Ideality Factor Near One Establish a Uniform Schottky Barrier?: test program

```python
# Result under test: parallel thermionic patches with fixed barriers give
# ideality n = 1 for ANY barrier distribution. The apparent barrier is
# -kT ln(sum a_i exp(-phi_i/kT)); a = area fraction, phi = barrier in eV.
# With bias-dependent barriers, 1/n = 1 - current-weighted mean of dphi/dV.
# Energies in eV, bias in V, current density in A/cm2, lengths as named.
import numpy as np
from scipy import constants as c, integrate, optimize, signal

K = c.k / c.e
T0 = 300.0
KT = K * T0
# Rough typical values for n-type 4H-SiC
RICH, EPSR, DOP, NC, NV = 146.0, 9.7, 1e16, 1.7e19, 2.5e19
GAP, MASS, MU, DRIFT_UM, TAU = 3.26, 0.33, 900.0, 10.0, 1e-7
AREA = 0.01                       # contact area, cm2
EPS = EPSR * c.epsilon_0
XI = KT * np.log(NC / DOP)        # band edge minus Fermi level in the bulk
VFIT = np.linspace(0.50, 0.75, 26)
VMID = 0.625

x, wx = np.polynomial.legendre.leggauss(80)
U, WU = 22.5 * (x + 1), 22.5 * wx  # energy above barrier divided by kT


def flux(phi, bias, temp):
    """Net emission from the integral of the Fermi-Dirac supply function."""
    kt = K * temp
    e = np.asarray(phi)[:, None] / kt + U
    supply = np.log1p(np.exp(bias / kt - e)) - np.log1p(np.exp(-e))
    return RICH * temp**2 * (supply @ WU)


def lowering(phi, bias):
    """Image-force lowering (eV) and band bending (V)."""
    psi = phi - XI - bias
    field = np.sqrt(2 * c.e * DOP * 1e6 * psi / EPS)
    return np.sqrt(c.e * field / (4 * np.pi * EPS)), psi


def density(diode, bias, temp=T0, image=False):
    phi, a = diode
    barrier = phi - lowering(phi, bias)[0] if image else phi
    return a @ flux(barrier, bias, temp)


def fit(diode, temp=T0, image=False):
    """Ideality and zero-bias barrier from a straight semilog fit."""
    y = np.log([density(diode, v, temp, image) for v in VFIT])
    slope, cut = np.polyfit(VFIT, y, 1)
    kt = K * temp
    return 1 / (slope * kt), -kt * (cut - np.log(RICH * temp**2))


# Three contacts designed to share one curve at 300 K
# The Gaussian grid stops at 8 sigma, which sets the printed mismatch
PHI_LOW, PHI_HIGH, FRAC, SIGMA = 1.30, 1.60, 0.01, 0.06
two = (np.array([PHI_LOW, PHI_HIGH]), np.array([FRAC, 1 - FRAC]))
phi_u = -KT * np.log(two[1] @ np.exp(-two[0] / KT))
uniform = (np.array([phi_u]), np.array([1.0]))
mu_g = phi_u + SIGMA**2 / (2 * KT)
g = np.linspace(-8, 8, 1601)
ag = np.exp(-g**2 / 2)
gauss = (mu_g + SIGMA * g, ag / ag.sum())
diodes = {"uniform": uniform, "two-phase": two, "Gaussian": gauss}

curves = np.array([[density(d, v) for v in VFIT] for d in diodes.values()])
mismatch = np.max(np.abs(curves / curves[0] - 1))
assert mismatch < 1e-6

print(f"kT at 300 K: {KT:.5f} eV; A*: {RICH:.0f} A/cm2K2")
print(f"doping: {DOP:.1e} cm-3; band edge offset: {XI:.3f} eV")
print(f"area: {AREA*100:.1f} mm2; fit: {VFIT[0]:.2f} to {VFIT[-1]:.2f} V")
print(f"two-phase: {PHI_LOW:.2f} eV on {100*FRAC:.0f} %,"
      f" {PHI_HIGH:.2f} eV on {100*(1-FRAC):.0f} %")
print(f"Gaussian: mean {mu_g:.4f} eV, sigma {SIGMA:.3f} eV")
print(f"largest relative curve mismatch at 300 K: {mismatch:.1e}")
print(f"fit-end currents: {AREA*curves[0,0]:.2e},"
      f" {AREA*curves[0,-1]:.2e} A")


def log_sat(diode, temp):
    return -fit(diode, temp)[1] / (K * temp)


def cv_barrier(diode):
    """Barrier from the 1/C^2 intercept, C by differentiating charge."""
    phi, a = diode
    bias = np.linspace(-5, 0, 51)

    def charge(v):
        bend = phi - XI - KT - v
        return a @ np.sqrt(2 * c.e * EPS * DOP * 1e6 * bend)
    h = 1e-4
    cap = np.array([(charge(v-h) - charge(v+h)) / (2*h) for v in bias])
    slope, cut = np.polyfit(bias, cap**-2, 1)
    return -cut / slope + XI + KT


temps = np.linspace(300, 450, 7)
j450_uniform = density(uniform, VMID, 450)
for name, d in diodes.items():
    phi, a = d
    n, phi_ap = fit(d)
    assert abs(n - 1) < 1e-6 and abs(phi_ap - phi_u) < 1e-6
    assert phi_ap <= a @ phi + 1e-7
    w = a * np.exp(-phi / KT)
    w /= w.sum()
    energy = w @ phi
    variance = w @ (phi - energy)**2
    entropy = w @ np.log(w / a)
    # Derivatives on an even inverse-temperature grid
    b, h = 1 / KT, 0.2
    lm, l0, lp = [log_sat(d, 1 / (K * q)) for q in (b-h, b, b+h)]
    e_num = -(lp - lm) / (2 * h)
    var_num = (lp - 2 * l0 + lm) / h**2
    assert abs(e_num - energy) < 2e-5
    assert abs(var_num - variance) < 0.01 * variance + 1e-8
    assert abs(l0 + b * e_num + entropy) < 1e-3
    if name == "Gaussian":
        assert abs(e_num - (mu_g - SIGMA**2 / KT)) < 2e-5
        assert abs(l0 + b*e_num + SIGMA**2 / (2*KT**2)) < 1e-3
    slope, cut = np.polyfit(1 / (K*temps),
                            [log_sat(d, t) for t in temps], 1)
    n_im = fit(d, image=True)[0]
    # Local ideality with image force: numerical slope against weighted law
    dv = 1e-4
    inv_n = KT * (np.log(density(d, VMID+dv, image=True))
                  - np.log(density(d, VMID-dv, image=True))) / (2*dv)
    low, psi = lowering(phi, VMID)
    wi = a * np.exp(-(phi - low) / KT)
    wi /= wi.sum()
    assert abs(inv_n - (1 - wi @ (low / (4*psi)))) < 1e-5
    cv = cv_barrier(d)
    assert abs(cv - a @ phi) < 0.01
    ap450 = fit(d, 450)[1]
    ratio = density(d, VMID, 450) / j450_uniform
    print(f"{name}: n {n:.6f}; with image force {n_im:.4f}")
    print(f"  apparent barrier 300 K, 450 K: {phi_ap:.4f}, {ap450:.4f} eV")
    print(f"  area mean, C-V barrier: {a @ phi:.4f}, {cv:.4f} eV")
    print(f"  local Ea {e_num:.4f} eV; weighted sd {variance**0.5:.4f} eV")
    print(f"  D {entropy:.3f}; local A_ap {RICH*np.exp(-entropy):.3g} A/cm2K2")
    print(f"  300-450 K fit: Ea {-slope:.4f} eV,"
          f" A {RICH*np.exp(cut):.3g} A/cm2K2")
    print(f"  450 K current / uniform at {VMID:.3f} V: {ratio:.3f}")

share = FRAC * np.exp(-PHI_LOW/KT) / np.exp(-phi_u/KT)
print(f"low phase carries {100*share:.3f} % of current at 300 K")

# Finite number of Gaussian patches: do random samples follow the ensemble?
# The scatter is from one seed; other seeds give about 1.4 to 2.1 meV
rng = np.random.default_rng(7)
n_patch = 40000
sample = np.array([-KT * np.log(np.mean(np.exp(
    -(mu_g + SIGMA*rng.standard_normal(n_patch)) / KT)))
    for _ in range(200)])
assert abs(sample.mean() - phi_u) < 0.002 and sample.std() < 0.005
print(f"{n_patch} patches (5 um squares): barrier scatter"
      f" {1000*sample.std():.2f} meV")

# Small circular low-barrier patch in a high-barrier surface, lengths in nm
deficit, radius = PHI_HIGH - PHI_LOW, 30.0
curv = c.e * DOP * 1e6 / (2 * EPS) * 1e-18


def width(v, phi=PHI_HIGH):
    return np.sqrt((phi - XI - v) / curv)


def band(z, v):
    return ((PHI_HIGH - XI - v) * (1 - z/width(v))**2 + XI + v
            - deficit * (1 - z/np.hypot(z, radius)))


def saddle(v):
    r = optimize.minimize_scalar(lambda z: -band(z, v), bounds=(0, 100),
                                 method="bounded", options={"xatol": 1e-9})
    return r.x, -r.fun


def radial_curvature(z):
    return 1.5 * deficit * radius**2 * z / (z*z + radius**2)**2.5


def disc_potential(r, z):
    """Half-space potential from the surface integral over the disc."""
    return deficit * z / (2*np.pi) * integrate.dblquad(
        lambda t, s: s / (s*s + r*r - 2*s*r*np.cos(t) + z*z)**1.5,
        0, radius, 0, 2*np.pi, epsabs=1e-11, epsrel=1e-10)[0]


zs, phi_s = saddle(VMID)
v_axis, v_off = disc_potential(0, zs), disc_potential(1.0, zs)
assert abs(v_axis - deficit*(1 - zs/np.hypot(zs, radius))) < 1e-8
assert abs(2*(v_axis-v_off) / radial_curvature(zs) - 1) < 0.01
h = 0.01
(za, pa), (zb, pb) = saddle(VMID-h), saddle(VMID+h)
dphi = (pb - pa) / (2*h)
assert abs(dphi - zs/width(VMID)) < 1e-4
area_term = -KT * np.log(radial_curvature(zb)/radial_curvature(za)) / (2*h)
r_crit = deficit * width(VMID) / (2*(PHI_HIGH - XI - VMID))
assert radius < r_crit and band(0.01, VMID) > band(0, VMID)
print(f"small patch: radius {radius:.0f} nm, W {width(VMID):.1f} nm,"
      f" critical radius {r_crit:.1f} nm")
print(f"  saddle depth {zs:.2f} nm, barrier {phi_s:.4f} eV")
print(f"  n from barrier {1/(1-dphi):.4f};"
      f" with saddle area {1/(1-dphi+area_term):.4f}")

# Rim of a wide patch: surface slope of a straight barrier step on a
# half-space; the finite depletion width makes the rim slightly narrower
psi_low = PHI_LOW - XI - VMID
field_nm = 2 * psi_low / width(VMID, PHI_LOW)
rim = deficit / (np.pi * field_nm)
zt = 0.01 * rim
drop = deficit/np.pi * integrate.quad(lambda s: zt/(s*s+zt*zt),
                                      rim, np.inf)[0]
assert abs(drop/zt/field_nm - 1) < 1e-3
big = 10000.0
print(f"wide patch: radius {big/1000:.0f} um, pinched rim {rim:.1f} nm,"
      f" area share {200*rim/big:.2f} %")

# Other neglected effects, roughly sized for the example
# The tunnelling formula is not reliable for E00 far below kT
# Drift assumes constant mobility; velocity saturation raises the loss
e00 = c.hbar/2 * np.sqrt(DOP*1e6 / (MASS*c.m_e*EPS))
tunnel_n = (e00/KT) / np.tanh(e00/KT)
print(f"tunnelling: E00 {1000*e00:.3f} meV, n estimate {tunnel_n:.5f}")
v_emit = RICH * T0**2 / (c.e * NC)
v_drift = MU * field_nm * 1e7
r = v_emit / v_drift
print(f"drift-diffusion: prefactor loss {100*r/(1+r):.1f} %,"
      f" n shift {KT*r/(1+r)/(2*psi_low):.4f}")
rho = 1 / (c.e * DOP * MU)
r_col = rho * DRIFT_UM * 1e-4
j_low = flux([PHI_LOW], VFIT[-1], T0)[0]
print(f"drift layer: {1000*r_col:.3f} mOhm cm2,"
      f" drop at fit end {1e6*j_low*r_col:.2f} uV")
ni = np.sqrt(NC*NV) * np.exp(-GAP/(2*KT))
j_rec = (c.e*ni*width(VFIT[0], PHI_LOW)*1e-7/(2*TAU)
         * np.exp(VFIT[0]/(2*KT)))
print(f"recombination / emission at fit start: {j_rec/curves[0,0]:.1e}")
print(f"doping / band density: {DOP/NC:.1e};"
      f" barrier shift if A* doubles: {1000*KT*np.log(2):.1f} meV")

# Wide sweep: every phase has its own drift-layer resistance
# Image-force lowering and the drift limit are left out here
sweep = np.arange(0.50, 1.501, 0.002)
log_j = np.linspace(-40, 10, 50001)


def resistive(phi, res):
    j0 = RICH * T0**2 * np.exp(-phi/KT)
    j = np.exp(log_j)
    return np.exp(np.interp(sweep, KT*np.log1p(j/j0) + j*res, log_j))


def local_n(j):
    return 1 / (KT * np.gradient(np.log(j), sweep))


flat = local_n(resistive(phi_u, r_col))
assert len(signal.find_peaks(flat, prominence=0.2)[0]) == 0
r_cone = r_col * (big/1000) / (big/1000 + DRIFT_UM)
for label, res in (("column", r_col), ("45-degree cone", r_cone)):
    total = (FRAC*resistive(PHI_LOW, res)
             + (1-FRAC)*resistive(PHI_HIGH, r_col))
    nl = local_n(total)
    peaks = signal.find_peaks(nl, prominence=0.2)[0]
    assert len(peaks) == 1 and sweep[peaks[0]] > VFIT[-1]
    p = peaks[0]
    m = p + np.argmin(nl[p:])
    print(f"{label}: local n peak {nl[p]:.2f} at {sweep[p]:.3f} V,"
          f" then {nl[m]:.2f} at {sweep[m]:.3f} V")

print("tests ok")
```

Output:

```
kT at 300 K: 0.02585 eV; A*: 146 A/cm2K2
doping: 1.0e+16 cm-3; band edge offset: 0.192 eV
area: 1.0 mm2; fit: 0.50 to 0.75 V
two-phase: 1.30 eV on 1 %, 1.60 eV on 99 %
Gaussian: mean 1.4887 eV, sigma 0.060 eV
largest relative curve mismatch at 300 K: 6.9e-09
fit-end currents: 4.78e-11, 7.58e-07 A
uniform: n 1.000000; with image force 1.0112
  apparent barrier 300 K, 450 K: 1.4190, 1.4190 eV
  area mean, C-V barrier: 1.4190, 1.4190 eV
  local Ea 1.4190 eV; weighted sd 0.0000 eV
  D 0.000; local A_ap 146 A/cm2K2
  300-450 K fit: Ea 1.4190 eV, A 146 A/cm2K2
  450 K current / uniform at 0.625 V: 1.000
two-phase: n 1.000000; with image force 1.0133
  apparent barrier 300 K, 450 K: 1.4190, 1.4769 eV
  area mean, C-V barrier: 1.5970, 1.5965 eV
  local Ea 1.3003 eV; weighted sd 0.0090 eV
  D 4.594; local A_ap 1.48 A/cm2K2
  300-450 K fit: Ea 1.3029 eV, A 1.63 A/cm2K2
  450 K current / uniform at 0.625 V: 0.225
Gaussian: n 1.000000; with image force 1.0124
  apparent barrier 300 K, 450 K: 1.4190, 1.4422 eV
  area mean, C-V barrier: 1.4887, 1.4868 eV
  local Ea 1.3494 eV; weighted sd 0.0600 eV
  D 2.693; local A_ap 9.88 A/cm2K2
  300-450 K fit: Ea 1.3729 eV, A 23.5 A/cm2K2
  450 K current / uniform at 0.625 V: 0.550
low phase carries 99.910 % of current at 300 K
40000 patches (5 um squares): barrier scatter 1.55 meV
small patch: radius 30 nm, W 289.7 nm, critical radius 55.5 nm
  saddle depth 23.11 nm, barrier 1.3632 eV
  n from barrier 1.0867; with saddle area 1.0692
wide patch: radius 10 um, pinched rim 22.5 nm, area share 0.45 %
tunnelling: E00 1.038 meV, n estimate 1.00054
drift-diffusion: prefactor loss 11.2 %, n shift 0.0030
drift layer: 0.694 mOhm cm2, drop at fit end 5.25 uV
recombination / emission at fit start: 5.8e-13
doping / band density: 5.9e-04; barrier shift if A* doubles: 17.9 meV
column: local n peak 4.21 at 1.110 V, then 1.60 at 1.238 V
45-degree cone: local n peak 4.22 at 1.128 V, then 1.85 at 1.248 V
tests ok
```
